**Logarithmic edge voltage of a polar ribbon**

Fixed charges $\pm\lambda$ per length on the edges of a ribbon of width $W$ give $V\simeq4\lambda[\ln(W/r_0)+C]$ for $W\gg r_0$, with $4\pi\varepsilon_0=1$. Here $r_0=2\pi\alpha$ is the screening length of a sheet with in-plane polarizability $\alpha$. The program asserts that an explicit sum over discrete charges gives the line-charge logarithm, and that quadrature reproduces the facet formula joining slab and ribbon. It also asserts that a direct discretization of the polarizable sheet agrees with the sine series, and that an infinite stack of the same sheets follows the linear slab law. Further assertions cover the gate images, finite length, edge levels, thermal density and tunnelling integral. The output gives a slope of $4.007\lambda$ and $C=1.57$. For the example, if the edge charges stayed fixed, widening from 100 to 1000 nm would raise the ribbon voltage from 1.02 to 1.58 V and the slab voltage from 6.8 to 68 V. With the 1 eV gap, however, charge transfer between the edges becomes energetically possible at about 15 nm in the slab and 91 nm in the ribbon if confinement is neglected. Confinement raises the ribbon's threshold to about 341 nm. Both slab voltages and the ribbon's 1.58 V are therefore extrapolations beyond what the material can be expected to sustain.

## Check in Python

```python
# RESULT UNDER TEST: fixed charges +lam and -lam per length on the edges of a
# ribbon of width W >> r0 give an edge-to-edge voltage 4*lam*(ln W + constant),
# while a slab (the same sheets stacked) gives a voltage linear in W.
# Symbols: r0 = 2*pi*alpha, screening length of a sheet of polarizability alpha;
# t = layer spacing; COUL = e/(4 pi eps0) in V nm; lengths in nm, charges in e.
# Functions named unit_* return voltages for lam = 1 and COUL = 1.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros

pi = np.pi
COUL = sc.e / (4 * pi * sc.epsilon_0) * 1e9
HBAR2_M = sc.hbar**2 / sc.m_e / sc.e * 1e18      # hbar^2/m_e in eV nm^2


def unit_facet(width, height):
    """Closed form: centres of two rigid charged facets, unit line charge."""
    h = height / 2
    return 4 / height * (h * np.log(1 + width**2 / h**2)
                         + 2 * width * np.arctan(h / width))


def unit_series(width, r0, modes=300):
    """Sine series for the polarizable ribbon."""
    n = 2 * np.arange(modes) + 1
    theta = pi * np.arange(1, modes + 1) / (2 * modes)
    matrix = np.sin(np.outer(theta, n)) * (
        np.sin(theta)[:, None] + 2 * r0 * n / width)
    return 4 * pi * np.linalg.solve(matrix, np.sin(theta)).sum()


def line_kernel(x):
    return 2 / x


def direct_sheet(width, r0, kernel=line_kernel, cells=400):
    """Cells of constant polarization; charges sit at the cell boundaries."""
    nodes = -width / 2 * np.cos(pi * np.arange(cells + 1) / cells)
    mids = -width / 2 * np.cos(pi * (np.arange(cells) + 0.5) / cells)
    k = kernel(mids[:, None] - nodes[None, :])
    response = k[:, 1:] - k[:, :-1]
    alpha = r0 / (2 * pi)
    pol = np.linalg.solve(np.eye(cells) - alpha * response, np.ones(cells))
    field = (pol - 1) / alpha
    return nodes, field, -np.sum(field * np.diff(nodes))


def ground_level(distance, energy, mass):
    """Lowest level above the band edge, hard wall at distance zero."""
    span, points = min(distance[-1], 60.0), 1500
    step = span / (points + 1)
    grid = step * np.arange(1, points + 1)
    kin = HBAR2_M / (2 * mass * step**2)
    diag = 2 * kin + np.interp(grid, distance, energy)
    return eigh_tridiagonal(diag, -kin * np.ones(points - 1), select='i',
                            select_range=(0, 0), eigvals_only=True)[0]


def tunnel_exponent(distance, energy, gap, mass):
    """2 * integral of the two-band decay constant through the gap."""
    grid = np.linspace(0, distance[-1], 40001)
    u = np.interp(grid, distance, energy)
    decay = np.sqrt(2 * mass / HBAR2_M * np.clip(u * (gap - u), 0, None) / gap)
    return 2 * np.sum((decay[1:] + decay[:-1]) / 2) * (grid[1] - grid[0])


# --- Coulomb sum over discrete edge charges gives the logarithm
spacing, near, far = 0.4, 1.0, 30.0
z = spacing * np.arange(-200000, 200001)
coulomb_sum = spacing * np.sum(1 / np.hypot(near, z) - 1 / np.hypot(far, z))
assert abs(coulomb_sum - 2 * np.log(far / near)) < 1e-4

# --- rigid facets: quadrature of line potentials against the closed form
def facet_quadrature(width, height):
    val = quad(lambda y: np.log((width**2 + y**2) / y**2), 0, height / 2,
               limit=200)[0]
    return 4 / height * val

for w in (0.01, 1.0, 300.0):
    assert abs(facet_quadrature(w, 1.0) / unit_facet(w, 1.0) - 1) < 1e-5
assert abs(facet_quadrature(0.001, 1.0) / (4 * pi * 0.001) - 1) < 0.01
assert abs(facet_quadrature(300., 1.) - 4 * np.log(2 * np.e * 300)) < 1e-3

# --- polarizable ribbon: series against direct discretization, and limits
for w in (0.5, 20.0, 200.0):
    assert abs(direct_sheet(w, 1.0)[2] / unit_series(w, 1.0) - 1) < 2e-3
assert abs(unit_series(0.01, 1.0) / (2 * pi * 0.01) - 1) < 0.01
v1, v4 = unit_series(1000., 1.), unit_series(4000., 1.)
slope = (v4 - v1) / np.log(4)
assert abs(slope / 4 - 1) < 0.01
const_1, const_4 = v1 / 4 - np.log(1000), v4 / 4 - np.log(4000)
assert abs(const_1 - const_4) < 0.02
edge_field_ratio = -direct_sheet(20., 1.)[1][0] / (2 * pi)
assert abs(edge_field_ratio - 1) < 0.05

# --- example parameters (round illustrative values, no specific material)
lam, full_lam, r0, t = 0.04, 1.0, 5.0, 0.6
gap, mass, temp = 1.0, 0.15, 300.0
gate, length, eps_sub = 300.0, 1000.0, 3.9
kT = sc.k * temp / sc.e

# --- infinite stack of the same sheets: flux is confined, linear law
def stack_kernel(x):
    return 2 * pi / t / np.tanh(pi * x / t)

def unit_slab(width):
    return 4 * pi * width / (t + 2 * r0)

for w in (15.0, 30.0):
    assert abs(direct_sheet(w, r0, stack_kernel)[2] / unit_slab(w) - 1) < 0.01

# --- grounded plane below the ribbon, represented by image charges
def gate_kernel(x):
    return 2 / x - 2 * x / (x**2 + 4 * gate**2)

def unit_gate_direct(width, screen):
    """Self-consistent voltage with the gate minus that without it."""
    return (direct_sheet(width, screen, gate_kernel)[2]
            - direct_sheet(width, screen)[2])

def unit_gate_lines(width):
    """Images of two narrow edge charges."""
    return -2 * np.log(1 + width**2 / (4 * gate**2))

def unit_gate_spread(width, screen):
    """Image interaction of the spread charge found without the gate."""
    nodes, field, _ = direct_sheet(width, screen)
    pol = 1 + screen / (2 * pi) * field
    charge = -np.diff(np.concatenate(([0.], pol, [0.])))
    apart = nodes[:, None] - nodes[None, :]
    return charge @ np.log(apart**2 + 4 * gate**2) @ charge

# narrow-charge formula where the charges are narrow; spread charge at r0
assert abs(unit_gate_direct(1000., 0.5) - unit_gate_lines(1000.)) < 0.05
assert abs(unit_gate_direct(1000., r0) - unit_gate_spread(1000., r0)) < 0.02

# --- finite ribbon length, at mid-length
half_line = quad(lambda s: 1 / np.hypot(100., s), -length / 2, length / 2)[0]
assert abs(half_line - 2 * np.arcsinh(length / 200.)) < 1e-8
length_shift = 4 * lam * COUL * (np.log(length / 100.)
                                 - np.arcsinh(length / 200.))

# --- carriers: level solver and tunnelling checked in a uniform field
ramp = np.linspace(0, 60, 601)
airy = -ai_zeros(1)[0][0] * (HBAR2_M / (2 * mass) * 0.05**2)**(1 / 3)
assert abs(ground_level(ramp, 0.05 * ramp, mass) / airy - 1) < 1e-3

def volt(width, charge=lam, screen=r0):
    return charge * COUL * unit_series(width, screen)

def edge_profile(width):
    nodes, field, _ = direct_sheet(width, r0)
    steps = (-field * np.diff(nodes))[::-1] * lam * COUL
    return (width / 2 - nodes)[::-1], np.concatenate(([0.], np.cumsum(steps)))

def level(width, m=mass):
    return ground_level(*edge_profile(width), m)

close_ribbon = brentq(lambda w: volt(w) - gap, 1., 2e4)
close_slab = gap / (lam * COUL * unit_slab(1.))
close_full = brentq(lambda w: volt(w, full_lam) - gap, 0.01, 100.)
close_conf = brentq(lambda w: gap + 2 * level(w) - volt(w), 10., 2e4,
                    xtol=1e-3)
slab_path = np.array([0., close_slab])
tunnel_slab = tunnel_exponent(slab_path, np.array([0., gap]), gap, mass)
closed = pi / 4 * close_slab * np.sqrt(2 * mass * gap / HBAR2_M)
assert abs(tunnel_slab / closed - 1) < 1e-3
tunnel_ribbon = tunnel_exponent(*edge_profile(close_ribbon), gap, mass)

# --- thermal carriers in the one-dimensional edge level, Fermi level midway
prefactor = 2 * np.sqrt(mass * kT / (2 * pi * HBAR2_M))
state_sum = quad(lambda k: np.exp(-HBAR2_M * k**2 / (2 * mass * kT)) / pi,
                 -4, 4, points=[0.])[0]
assert abs(state_sum / prefactor - 1) < 1e-6
thermal_gap = 2 * kT * np.log(prefactor / (0.01 * lam))
close_hot = brentq(lambda w: gap + 2 * level(w) - volt(w) - thermal_gap,
                   10., 2e4, xtol=1e-3)

kappa = (1 + eps_sub) / 2
print(f"Coulomb constant e/(4 pi eps0): {COUL:.4f} V nm")
print(f"discrete-charge sum, 1 to 30 nm: {coulomb_sum:.5f} (per unit charge)")
print(f"2 ln(30): {2*np.log(30):.5f}")
print(f"fitted slope dV/d(ln W): {slope:.3f} lam")
print(f"constant C in V = 4 lam [ln(W/r0)+C]: {const_4:.2f}")
print(f"edge charge lam: {lam:.3f} e/nm = {lam*sc.e*1e9:.2e} C/m")
print(f"full bound charge (rough): {full_lam:.1f} e/nm")
print(f"screening length r0: {r0:.1f} nm; layer spacing t: {t:.1f} nm")
print(f"gap: {gap:.1f} eV; mass: {mass:.2f} m_e; temperature: {temp:.0f} K")
print(f"voltage per e-fold of width, wide ribbon: {4*lam*COUL:.4f} V")
print(f"slab voltage per nm: {lam*COUL*unit_slab(1.):.4f} V/nm")
for w in (3., 10., 30., 100., 300., 1000.):
    print(f"W = {w:.0f} nm: ribbon {volt(w):.3f} V, "
          f"slab {lam*COUL*unit_slab(w):.2f} V")
log_law = 4 * lam * COUL * (np.log(100 / r0) + const_4)
print(f"log law at 100 nm: {log_law:.3f} V")
print(f"rigid edge of height t, 100 nm: {lam*COUL*unit_facet(100.,t):.3f} V")
print(f"width where V = gap, ribbon: {close_ribbon:.1f} nm")
print(f"width where V = gap, slab: {close_slab:.1f} nm")
print(f"same for full bound charge, ribbon: {close_full:.2f} nm")
for w in (100., 1000.):
    print(f"largest charge without confinement at {w:.0f} nm: ribbon "
          f"{gap/(COUL*unit_series(w,r0)):.4f} e/nm, slab "
          f"{gap/(COUL*unit_slab(w)):.5f} e/nm per layer")
print(f"peak field at edge: {2*pi*lam*COUL/r0*10:.2f} MV/cm")
print(f"edge level above band edge, W = 100 nm: {level(100.):.3f} eV")
print(f"same with doubled mass: {level(100.,2*mass):.3f} eV")
print(f"closing width with confinement: {close_conf:.0f} nm")
print(f"remaining gap for 1% thermal charge: {thermal_gap:.3f} eV")
print(f"width for 1% thermal charge, with confinement: {close_hot:.0f} nm")
print(f"tunnelling exponent at closing width, ribbon: {tunnel_ribbon:.1f}")
print(f"tunnelling exponent at closing width, slab: {tunnel_slab:.1f}")
print(f"V at 100 nm with doubled r0: {volt(100.,lam,2*r0):.3f} V")
print(f"substrate permittivity: {eps_sub:.1f}; mean with vacuum: {kappa:.2f}")
print(f"V at 100 nm on substrate: {volt(100.,lam,r0/kappa)/kappa:.3f} V")
print(f"gate distance: {gate:.0f} nm; ribbon length: {length:.0f} nm")
for w in (100., 1000.):
    print(f"gate shift at W = {w:.0f} nm: "
          f"{lam*COUL*unit_gate_direct(w,r0):.4f} V "
          f"(narrow charges: {lam*COUL*unit_gate_lines(w):.4f} V)")
print(f"finite-length shift for narrow charges at W = 100 nm: {length_shift:.4f} V")
print("done: every assertion held")
```

Printed output:

```
Coulomb constant e/(4 pi eps0): 1.4400 V nm
discrete-charge sum, 1 to 30 nm: 6.80239 (per unit charge)
2 ln(30): 6.80239
fitted slope dV/d(ln W): 4.007 lam
constant C in V = 4 lam [ln(W/r0)+C]: 1.57
edge charge lam: 0.040 e/nm = 6.41e-12 C/m
full bound charge (rough): 1.0 e/nm
screening length r0: 5.0 nm; layer spacing t: 0.6 nm
gap: 1.0 eV; mass: 0.15 m_e; temperature: 300 K
voltage per e-fold of width, wide ribbon: 0.2304 V
slab voltage per nm: 0.0683 V/nm
W = 3 nm: ribbon 0.176 V, slab 0.20 V
W = 10 nm: ribbon 0.415 V, slab 0.68 V
W = 30 nm: ribbon 0.706 V, slab 2.05 V
W = 100 nm: ribbon 1.023 V, slab 6.83 V
W = 300 nm: ribbon 1.294 V, slab 20.49 V
W = 1000 nm: ribbon 1.579 V, slab 68.28 V
log law at 100 nm: 1.053 V
rigid edge of height t, 100 nm: 1.569 V
width where V = gap, ribbon: 91.4 nm
width where V = gap, slab: 14.6 nm
same for full bound charge, ribbon: 0.58 nm
largest charge without confinement at 100 nm: ribbon 0.0391 e/nm, slab 0.00586 e/nm per layer
largest charge without confinement at 1000 nm: ribbon 0.0253 e/nm, slab 0.00059 e/nm per layer
peak field at edge: 0.72 MV/cm
edge level above band edge, W = 100 nm: 0.164 eV
same with doubled mass: 0.137 eV
closing width with confinement: 341 nm
remaining gap for 1% thermal charge: 0.316 eV
width for 1% thermal charge, with confinement: 96 nm
tunnelling exponent at closing width, ribbon: 163.8
tunnelling exponent at closing width, slab: 22.8
V at 100 nm with doubled r0: 0.843 V
substrate permittivity: 3.9; mean with vacuum: 2.45
V at 100 nm on substrate: 0.508 V
gate distance: 300 nm; ribbon length: 1000 nm
gate shift at W = 100 nm: -0.0023 V (narrow charges: -0.0032 V)
gate shift at W = 1000 nm: -0.1485 V (narrow charges: -0.1531 V)
finite-length shift for narrow charges at W = 100 nm: -0.0023 V
done: every assertion held
```
